# Epitaxial regrowth against random nucleation in amorphous silicon: a numerical check

```python
# Result under test: an epitaxial front (speed v) competing with random
# nucleation (rate I per volume and time) and growth at the same speed has the
# competition length L = (v/I)**(1/4). With activation energies 2.7 eV (growth)
# and 5.3 eV (nucleation), L(600 C)/L(700 C) is about 2.4.
# Lengths are in micrometres, times in seconds, energies in eV.
import numpy as np
from scipy.constants import k, e, zero_Celsius
from scipy.integrate import quad
from scipy.special import gamma

rng = np.random.default_rng(12345)
k_eV = k / e
E_growth, E_nucleation = 2.7, 5.3
T_low, T_high = 600 + zero_Celsius, 700 + zero_Celsius
v_low = 1.0e-3                 # 1 nm/s, rough value for (100) silicon
I_low = 3.0e7 * 1e-12          # 3e7 per cm3 and s, rough value


def arrhenius(value_low, energy, T):
    """Rate at T, from its value at the lower temperature."""
    return value_low * np.exp(-energy / k_eV * (1 / T - 1 / T_low))


v_high = arrhenius(v_low, E_growth, T_high)
I_high = arrhenius(I_low, E_nucleation, T_high)
L_low, L_high = (v_low / I_low)**0.25, (v_high / I_high)**0.25
inverse_kT_difference = (1 / T_low - 1 / T_high) / k_eV
E_length = (E_nucleation - E_growth) / 4
ratio = np.exp(E_length * inverse_kT_difference)
mean_factor = gamma(1.25) * (3 / np.pi)**0.25
mean_low, mean_high = mean_factor * L_low, mean_factor * L_high


# --- Simulation: random nuclei around one line normal to the front ---
def draw_nuclei(v, rate, travel, start=0.0, layer=np.inf, film=None):
    """Nuclei able to affect the line between start and start + travel.
    Nucleation begins when the front is at depth start."""
    top = min(start + 2 * travel, layer)
    half_y = travel if film is None else film / 2
    duration = travel / v
    volume = (top - start) * 2 * travel * 2 * half_y
    n = rng.poisson(rate * volume * duration)
    x = rng.uniform(-travel, travel, n)
    y = rng.uniform(-half_y, half_y, n)
    z = rng.uniform(start, top, n)
    birth = start / v + rng.uniform(0, duration, n)
    return x, y, z, birth


def epitaxial_thickness(nuclei, v, travel, start=0.0, cells=120):
    """Length of the line that the front reaches before any grain."""
    x, y, z, birth = nuclei
    if len(x) == 0:
        return start + travel
    depth = start + (np.arange(cells) + 0.5) * travel / cells
    distance = np.sqrt(x**2 + y**2 + (depth[:, None] - z)**2)
    grain_arrival = (birth + distance / v).min(axis=1)
    return start + travel * np.mean(depth / v < grain_arrival)


def simulate(samples, v, rate, travel, start=0.0, layer=np.inf, film=None):
    return np.array([epitaxial_thickness(
        draw_nuclei(v, rate, travel, start, layer, film), v, travel, start)
        for _ in range(samples)])


travel_low, travel_high = 4.5, 2.0
thick_low = simulate(4000, v_low, I_low, travel_low)
thick_high = simulate(4000, v_high, I_high, travel_high)
sim_ratio = thick_low.mean() / thick_high.mean()
# Sampling error of each mean is about 0.5 percent.
assert abs(thick_low.mean() / mean_low - 1) < 0.02
assert abs(thick_high.mean() / mean_high - 1) < 0.02
assert abs(sim_ratio / ratio - 1) < 0.03
assert abs(ratio - 2.4) < 0.05

# Whole survival curve at the higher temperature
midpoints = (np.arange(120) + 0.5) * travel_high / 120
survival_sim = np.array([(thick_high > z).mean() for z in midpoints])
survival_law = np.exp(-np.pi / 3 * (midpoints / L_high)**4)
survival_error = np.abs(survival_sim - survival_law).max()
assert survival_error < 0.035


# Rejecting nuclei that fall inside crystal must not change the outcome
def keep_real_nuclei(nuclei, v):
    table = np.array(nuclei).T
    table = table[np.argsort(table[:, 3])]
    kept = np.empty((0, 4))
    for row in table:
        if row[2] <= v * row[3]:
            continue
        gap = np.sqrt(((kept[:, :3] - row[:3])**2).sum(axis=1))
        if np.all(kept[:, 3] + gap / v > row[3]):
            kept = np.vstack([kept, row])
    return tuple(kept.T)


drawn = rejected = 0
for _ in range(100):
    all_nuclei = draw_nuclei(v_high, I_high, travel_high)
    real_nuclei = keep_real_nuclei(all_nuclei, v_high)
    drawn += len(all_nuclei[0])
    rejected += len(all_nuclei[0]) - len(real_nuclei[0])
    difference = (epitaxial_thickness(all_nuclei, v_high, travel_high)
                  - epitaxial_thickness(real_nuclei, v_high, travel_high))
    assert abs(difference) < 1e-9
assert rejected > 0

# --- Free surface of a layer of finite thickness ---
layer = 1.0
surface_low = np.exp(-np.pi / 6 * (layer / L_low)**4)
surface_high = np.exp(-np.pi / 6 * (layer / L_high)**4)
for v, rate, law in ((v_low, I_low, surface_low),
                     (v_high, I_high, surface_high)):
    sample = simulate(8000, v, rate, layer, layer=layer)
    # Sampling error up to 0.006, depth-cell bias below 0.01
    assert abs(np.mean(sample > layer * (1 - 1e-9)) - law) < 0.025

# --- Incubation: nucleation starts late, delay with the growth energy ---
delay_low = 3600.0
delay_high = delay_low * v_low / v_high
shift = v_low * delay_low
delayed_low, delayed_high = shift + mean_low, shift + mean_high
delayed_ratio = delayed_low / delayed_high
sim_delayed_low = simulate(2000, v_low, I_low, travel_low, start=shift)
sim_delayed_high = simulate(2000, v_high, I_high, travel_high, start=shift)
assert abs(sim_delayed_low.mean() / delayed_low - 1) < 0.02
assert abs(sim_delayed_high.mean() / delayed_high - 1) < 0.02
target = 0.9 * ratio
delay_ten_percent = (mean_low - target * mean_high) / (target - 1) / v_low

# --- Lateral growth in a thin film ---
film = 0.1
film_factor = gamma(4 / 3) * (3 / np.pi)**(1 / 3)
L_film_low = (v_low / (I_low * film))**(1 / 3)
L_film_high = (v_high / (I_high * film))**(1 / 3)
film_ratio = L_film_low / L_film_high
film_sim_low = simulate(3000, v_low, I_low, 15.0, film=film).mean()
film_sim_high = simulate(3000, v_high, I_high, 4.6, film=film).mean()
# Sampling error of each mean is about 0.7 percent.
assert abs(film_sim_low / (film_factor * L_film_low) - 1) < 0.03
assert abs(film_sim_high / (film_factor * L_film_high) - 1) < 0.03
assert abs(film_sim_low / film_sim_high / film_ratio - 1) < 0.04


# --- Grains slower than the front, shadowing left out (upper bound) ---
def mean_by_quadrature(v, grain_speed, rate, depth_max):
    depths = np.linspace(0, depth_max, 401)
    expected = [quad(lambda s: rate * 4 * np.pi / 3
                     * (grain_speed * (z / v - s))**3, 0, z / v)[0]
                for z in depths]
    return np.trapezoid(np.exp(-np.array(expected)), depths) \
        if hasattr(np, "trapezoid") else np.trapz(
            np.exp(-np.array(expected)), depths)


speed_ratio = 0.1
slow_factor = speed_ratio**-0.75
slow_mean = mean_by_quadrature(v_high, speed_ratio * v_high, I_high,
                               2.3 * slow_factor * L_high)
assert abs(slow_mean / mean_high / slow_factor - 1) < 1e-3

extra_energy = 0.1
unequal_ratio = np.exp(((E_nucleation + 3 * (E_growth + extra_energy)) / 4
                        - E_growth) * inverse_kT_difference)
grain_low = v_low * np.exp(-extra_energy * inverse_kT_difference)
unequal_quad = (mean_by_quadrature(v_low, grain_low, I_low, 2.6 * L_low)
                / mean_by_quadrature(v_high, v_high, I_high, 2.4 * L_high))
assert abs(unequal_quad / unequal_ratio - 1) < 1e-3


# --- Front travel while heating to the anneal temperature, no grains ---
def regrown_in_ramp(T, heating_rate):
    return quad(lambda x: arrhenius(v_low, E_growth, x), 300, T,
                points=[T - 100], limit=200)[0] / heating_rate


fast, slow = 50.0, 10.0 / 60
ramp = {(T, b): regrown_in_ramp(T, b)
        for T in (T_low, T_high) for b in (fast, slow)}
for (T, b), value in ramp.items():
    estimate = arrhenius(v_low, E_growth, T) * k_eV * T**2 / (E_growth * b)
    # The estimate drops a relative correction of about 2kT/E = 0.06.
    assert abs(estimate / value - 1) < 0.08

print(f"Temperatures: {T_low:.2f} K and {T_high:.2f} K")
print(f"Activation energies, growth and nucleation: "
      f"{E_growth} eV and {E_nucleation} eV")
print(f"Effective energy of the length: {E_length:.3f} eV")
print(f"Difference of 1/kT: {inverse_kT_difference:.4f} per eV")
print(f"Exponent: {E_length * inverse_kT_difference:.4f}")
print(f"Length ratio 600 C to 700 C, formula: {ratio:.3f}")
print(f"Length ratio, simulation: {sim_ratio:.3f}")
for name, v, rate, L, mean, sim, surf in (
        ("600 C", v_low, I_low, L_low, mean_low, thick_low, surface_low),
        ("700 C", v_high, I_high, L_high, mean_high, thick_high,
         surface_high)):
    print(f"{name}: growth speed {v * 1e3:.2f} nm/s")
    print(f"{name}: nucleation rate {rate * 1e12:.3g} per cm3 and s")
    print(f"{name}: competition length {L:.3f} um")
    print(f"{name}: mean epitaxial thickness {mean:.3f} um, "
          f"simulated {sim.mean():.3f} um")
    print(f"{name}: time for front to cross L {L / v:.4g} s")
    print(f"{name}: time to regrow {layer:.1f} um layer {layer / v:.4g} s")
    print(f"{name}: epitaxial chance at surface of that layer {surf:.3f}")
print(f"Growth speed ratio 700 C to 600 C: {v_high / v_low:.2f}")
print(f"Nucleation rate ratio 700 C to 600 C: {I_high / I_low:.0f}")
print(f"Mean thickness over L: {mean_factor:.4f}")
print(f"Largest error of survival law in simulation: {survival_error:.3f}")
print(f"Nuclei drawn inside crystal, harmless: {rejected} of {drawn}")
print(f"Incubation time, 600 C and 700 C: "
      f"{delay_low:.0f} s and {delay_high:.1f} s")
print(f"Thickness added by incubation: {shift:.2f} um")
print(f"Mean thickness with incubation, 600 C and 700 C: "
      f"{delayed_low:.2f} um and {delayed_high:.2f} um")
print(f"Thickness ratio with incubation: {delayed_ratio:.2f}")
print(f"Incubation at 600 C that lowers ratio by 10 percent: "
      f"{delay_ten_percent:.0f} s")
print(f"Film thickness for lateral growth: {film:.1f} um")
print(f"Film competition length, 600 C and 700 C: "
      f"{L_film_low:.2f} um and {L_film_high:.2f} um")
print(f"Film length ratio: {film_ratio:.2f}")
print(f"Grain speed over front speed {speed_ratio}: "
      f"length factor at most {slow_factor:.2f}")
print(f"Ratio if grain growth energy is {extra_energy} eV higher, "
      f"no shadowing: {unequal_ratio:.2f}")
for name, T in (("600 C", T_low), ("700 C", T_high)):
    print(f"{name}: unobstructed front travel, heating at {fast:.0f} K/s: "
          f"{ramp[T, fast]:.2g} um")
    print(f"{name}: unobstructed front travel, heating at {slow * 60:.0f} K/min: "
          f"{ramp[T, slow]:.2g} um")
print("all tests passed")
```

Running it gives:

```
Temperatures: 873.15 K and 973.15 K
Activation energies, growth and nucleation: 2.7 eV and 5.3 eV
Effective energy of the length: 0.650 eV
Difference of 1/kT: 1.3657 per eV
Exponent: 0.8877
Length ratio 600 C to 700 C, formula: 2.430
Length ratio, simulation: 2.432
600 C: growth speed 1.00 nm/s
600 C: nucleation rate 3e+07 per cm3 and s
600 C: competition length 2.403 um
600 C: mean epitaxial thickness 2.153 um, simulated 2.154 um
600 C: time for front to cross L 2403 s
600 C: time to regrow 1.0 um layer 1000 s
600 C: epitaxial chance at surface of that layer 0.984
700 C: growth speed 39.94 nm/s
700 C: nucleation rate 4.18e+10 per cm3 and s
700 C: competition length 0.989 um
700 C: mean epitaxial thickness 0.886 um, simulated 0.886 um
700 C: time for front to cross L 24.76 s
700 C: time to regrow 1.0 um layer 25.04 s
700 C: epitaxial chance at surface of that layer 0.579
Growth speed ratio 700 C to 600 C: 39.94
Nucleation rate ratio 700 C to 600 C: 1392
Mean thickness over L: 0.8960
Largest error of survival law in simulation: 0.009
Nuclei drawn inside crystal, harmless: 7846 of 13321
Incubation time, 600 C and 700 C: 3600 s and 90.1 s
Thickness added by incubation: 3.60 um
Mean thickness with incubation, 600 C and 700 C: 5.75 um and 4.49 um
Thickness ratio with incubation: 1.28
Incubation at 600 C that lowers ratio by 10 percent: 181 s
Film thickness for lateral growth: 0.1 um
Film competition length, 600 C and 700 C: 6.93 um and 2.12 um
Film length ratio: 3.27
Grain speed over front speed 0.1: length factor at most 5.62
Ratio if grain growth energy is 0.1 eV higher, no shadowing: 2.69
600 C: unobstructed front travel, heating at 50 K/s: 0.00046 um
600 C: unobstructed front travel, heating at 10 K/min: 0.14 um
700 C: unobstructed front travel, heating at 50 K/s: 0.023 um
700 C: unobstructed front travel, heating at 10 K/min: 6.8 um
all tests passed
```
